# The BET isotherm: derivation, layer limit and nitrogen surface area: verification in Python

```python
# BET multilayer adsorption: test of the infinite- and finite-layer isotherms
#   q/qm = c x / ((1-x)(1-x+c x))                          (no layer limit)
#   q/qm = c x/(1-x) * (1-(n+1)x^n+n x^(n+1)) / (1+(c-1)x-c x^(n+1))
# x = p/p0 relative pressure, c = K1/KL ratio of equilibrium constants of the
# first layer and the liquid, n = largest number of layers, q = uptake,
# qm = uptake of one full layer.
# Reference coverages come from the steady state of the rate equations for
# columns of molecules, solved as a linear system. The nitrogen "readings" are
# model data made from that steady state with seeded random errors.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import least_squares

# Rates per site; pressure in kPa, time unit arbitrary
COND_LIQUID = 2.0      # condensation rate per kPa on an occupied site
EVAP_LIQUID = 200.0    # evaporation rate from second and higher layers
EVAP_FIRST = 3.0       # evaporation rate from the first layer
P0 = EVAP_LIQUID / COND_LIQUID   # pressure at which bulk liquid is in balance
C_TRUE = 100.0
QM_TRUE = 2.0          # mmol/g
LAYERS_TRUE = 6
NOISE = 0.005          # relative reading error
TEMPERATURE = 77.0     # K
MOLAR_MASS = 28.0      # g/mol, nitrogen
LIQUID_DENSITY = 0.81  # g/cm^3, rough value for liquid nitrogen


def column_fractions(pressure, cap, c=C_TRUE):
    """Steady-state fractions of sites holding 0..cap molecules."""
    cond_bare = c * EVAP_FIRST * COND_LIQUID / EVAP_LIQUID
    rates = np.zeros((cap + 1, cap + 1))
    for h in range(cap):
        up = (cond_bare if h == 0 else COND_LIQUID) * pressure
        down = EVAP_FIRST if h == 0 else EVAP_LIQUID
        rates[h, h] -= up
        rates[h + 1, h] += up
        rates[h + 1, h + 1] -= down
        rates[h, h + 1] += down
    rates[0, :] = 1.0            # normalization replaces one redundant row
    rhs = np.zeros(cap + 1)
    rhs[0] = 1.0
    return np.linalg.solve(rates, rhs)


def column_coverage(pressure, cap, c=C_TRUE):
    return float(np.arange(cap + 1) @ column_fractions(pressure, cap, c))


def bet_infinite(x, c):
    return c * x / ((1 - x) * (1 - x + c * x))


def bet_finite(x, c, n):
    top = 1 - (n + 1) * x**n + n * x**(n + 1)
    return c * x / (1 - x) * top / (1 + (c - 1) * x - c * x**(n + 1))


def bet_line(x, q):
    """Slope, intercept, qm and c from the linear BET plot."""
    ordinate = (x / (1 - x) / q.T).T
    slope, intercept = np.polyfit(x, ordinate, 1)
    return slope, intercept, 1 / (slope + intercept), 1 + slope / intercept


# --- isotherms against the steady state of the rate equations
DEEP = 250
for c in (0.5, 3.0, 100.0):
    for x in (0.05, 0.3, 0.8):
        assert np.isclose(column_coverage(x * P0, DEEP, c),
                          bet_infinite(x, c), rtol=1e-8)
        for n in (1, 2, 3, 6):
            assert np.isclose(column_coverage(x * P0, n, c),
                              bet_finite(x, c, n), rtol=1e-9)

# --- finite formula symbolically, from the truncated sums
xs, cs = sp.symbols("x c", positive=True)
for n in range(1, 6):
    total = 1 + sum(cs * xs**i for i in range(1, n + 1))
    molecules = sum(i * cs * xs**i for i in range(1, n + 1))
    assert sp.simplify(molecules / total - bet_finite(xs, cs, n)) == 0

# --- value of the finite isotherm at saturation
n = LAYERS_TRUE
saturation = C_TRUE * n * (n + 1) / (2 * (1 + n * C_TRUE))
assert np.isclose(column_coverage(P0, n), saturation, rtol=1e-9)

# --- p0 separates a bounded film from unlimited growth
below = column_coverage(0.9 * P0, 300) / column_coverage(0.9 * P0, 150)
above = column_coverage(1.1 * P0, 300) / column_coverage(1.1 * P0, 150)
assert abs(below - 1) < 1e-3 and above > 1.9

# --- statistical monolayer point and its bare fraction
x_mono = 1 / (1 + np.sqrt(C_TRUE))
bare_mono = column_fractions(x_mono * P0, DEEP)[0]
assert np.isclose(column_coverage(x_mono * P0, DEEP), 1.0, rtol=1e-8)
assert np.isclose(bare_mono, x_mono, rtol=1e-8)

# --- initial curvature 2c(2-c), by finite differences of the steady state
for c in (1.5, 3.0):
    h = 1e-4
    curvature = (column_coverage(2 * h * P0, 30, c)
                 - 2 * column_coverage(h * P0, 30, c)) / h**2
    assert np.isclose(curvature, 2 * c * (2 - c), rtol=0.01)

# --- one-point estimate is low by the bare fraction
fractions_03 = column_fractions(0.3 * P0, DEEP)
assert np.isclose(column_coverage(0.3 * P0, DEEP) * 0.7,
                  1 - fractions_03[0], rtol=1e-8)

# --- linear form recovers the parameters used in the rate equations
x_test = np.array([0.05, 0.2, 0.4, 0.7])
q_test = QM_TRUE * np.array([column_coverage(x * P0, DEEP) for x in x_test])
_, _, qm_test, c_test = bet_line(x_test, q_test)
assert np.isclose(qm_test, QM_TRUE, rtol=1e-7)
assert np.isclose(c_test, C_TRUE, rtol=1e-5)

# --- area per molecule from close packing, checked on the fcc lattice
packing = np.sqrt(3) / 2 * 2 ** (1 / 3)
a1, a2, a3 = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2
cell_volume = abs(np.dot(np.cross(a1, a2), a3))
layer_area = np.linalg.norm(np.cross(a1, a2))
assert np.isclose(layer_area / cell_volume ** (2 / 3), packing, rtol=1e-12)
volume_nm3 = MOLAR_MASS / LIQUID_DENSITY / constants.N_A * 1e21
sigma_nm2 = packing * volume_nm3 ** (2 / 3)
area_per_mmol = 1e-3 * constants.N_A * sigma_nm2 * 1e-18   # m^2 per mmol
area_true = QM_TRUE * area_per_mmol

# --- model readings and their analysis
pressures = np.array([5, 10, 15, 20, 25, 30, 40, 60, 80], dtype=float)
x_data = pressures / P0
q_clean = QM_TRUE * np.array([column_coverage(p, LAYERS_TRUE)
                              for p in pressures])
rng = np.random.default_rng(7)
q_data = np.round(q_clean * (1 + NOISE * rng.normal(size=len(x_data))), 3)
low = x_data < 0.31
slope, intercept, qm_fit, c_fit = bet_line(x_data[low], q_data[low])
area_fit = qm_fit * area_per_mmol
assert abs(area_fit / area_true - 1) < 0.03   # several reading-error widths
_, _, qm_clean, c_clean = bet_line(x_data[low], q_clean[low])
s_all, i_all, qm_all, c_all = bet_line(x_data, q_data)
assert i_all < 0 and c_all < 0 and qm_all < 0.9 * QM_TRUE
one_point = q_data[5] * (1 - x_data[5])

# --- scatter of qm and c over repeated synthetic experiments
repeats = q_clean[low][:, None] * (1 + NOISE * rng.normal(size=(6, 4000)))
_, _, qm_many, c_many = bet_line(x_data[low], repeats)
qm_scatter = np.std(qm_many) / np.mean(qm_many)
c_scatter = np.std(c_many) / np.mean(c_many)
assert c_scatter > 5 * qm_scatter

# --- finite-layer fit to all readings
fits = {}
for n in range(3, 11):
    def residual(par, n=n):
        return par[0] * bet_finite(x_data, np.exp(par[1]), n) / q_data - 1
    best = least_squares(residual, [qm_fit, np.log(c_fit)],
                         bounds=([0.01, -5.0], [100.0, 15.0]))
    fits[n] = (np.sqrt(np.mean(best.fun**2)), best.x[0], np.exp(best.x[1]))
n_best = min(fits, key=lambda k: fits[k][0])
assert n_best == LAYERS_TRUE
assert abs(fits[n_best][1] / QM_TRUE - 1) < 0.03

rt = constants.R * TEMPERATURE / 1000
molar_stp = constants.R * 273.15 / constants.atm * 1e6   # cm^3/mol

print(f"model input: qm = {QM_TRUE:.2f} mmol/g, c = {C_TRUE:.0f}, "
      f"layer limit = {LAYERS_TRUE}")
print(f"model input: p0 = {P0:.0f} kPa, T = {TEMPERATURE:.0f} K, "
      f"reading error = {100*NOISE:.1f} %")
print(f"nitrogen: M = {MOLAR_MASS:.1f} g/mol, rough liquid density = "
      f"{LIQUID_DENSITY:.2f} g/cm^3")
print(f"volume per molecule = {volume_nm3:.4f} nm^3")
print(f"packing factor = {packing:.4f}")
print(f"area per molecule = {sigma_nm2:.4f} nm^2")
print(f"area covered by one mmol = {area_per_mmol:.2f} m^2")
print(f"c = 100, x = 0.30, no layer limit: site fractions with 0,1,2,3 "
      "molecules = " + ", ".join(f"{f:.4f}" for f in fractions_03[:4]))
print("coverage q/qm for c = 100 at x = 0.30 and x = 0.80:")
for n in (1, 2, 3, 6):
    print(f"  n = {n}: {bet_finite(0.3, C_TRUE, n):.4f}  "
          f"{bet_finite(0.8, C_TRUE, n):.4f}")
print(f"  no limit: {bet_infinite(0.3, C_TRUE):.4f}  "
      f"{bet_infinite(0.8, C_TRUE):.4f}")
print(f"coverage at x = 1 for n = 6, c = 100: {saturation:.4f}")
print(f"film thickness ratio, cap 300 to cap 150: {below:.4f} at x = 0.9, "
      f"{above:.4f} at x = 1.1")
print(f"q = qm at x = {x_mono:.4f}; bare fraction there = {bare_mono:.4f}")
print("readings: p (kPa), x, q (mmol/g), x/[q(1-x)] (g/mmol)")
for p, x, q in zip(pressures, x_data, q_data):
    print(f"  {p:4.0f}  {x:.2f}  {q:.3f}  {x/(q*(1-x)):.5f}")
print(f"BET line, x = 0.05 to 0.30: slope = {slope:.5f} g/mmol")
print(f"BET line: intercept = {intercept:.5f} g/mmol")
print(f"BET line: qm = {qm_fit:.4f} mmol/g, c = {c_fit:.1f}")
print(f"qm as gas at 273.15 K and 1 atm = "
      f"{qm_fit*molar_stp/1000:.2f} cm^3/g")
print(f"BET area = {area_fit:.1f} m^2/g")
print(f"true model area = {area_true:.1f} m^2/g")
print(f"area error = {100*(area_fit/area_true-1):.2f} %")
print(f"error-free readings, same line: qm = {qm_clean:.4f} mmol/g, "
      f"c = {c_clean:.1f}")
print(f"scatter over 4000 repeats: qm {100*qm_scatter:.2f} %, "
      f"c {100*c_scatter:.1f} %")
print(f"RT = {rt:.4f} kJ/mol")
print(f"E1-EL from fitted c, equal prefactors = "
      f"{rt*np.log(c_fit):.2f} kJ/mol")
print(f"shift of E1-EL for a prefactor ratio of 2 = "
      f"{rt*np.log(2):.2f} kJ/mol")
print(f"one-point estimate at x = 0.30: qm = {one_point:.4f} mmol/g, "
      f"area = {one_point*area_per_mmol:.1f} m^2/g")
print(f"line through all nine points: slope = {s_all:.4f} g/mmol, "
      f"intercept = {i_all:.4f} g/mmol")
print(f"line through all nine points: c = {c_all:.1f}, "
      f"area = {qm_all*area_per_mmol:.1f} m^2/g")
print("finite-layer fit to all points: n, rms error (%), qm (mmol/g), c")
for n in (5, 6, 7):
    print(f"  {n}  {100*fits[n][0]:.2f}  {fits[n][1]:.4f}  {fits[n][2]:.1f}")
print(f"best layer limit among 3 to 10 = {n_best}")
print(f"area from best finite-layer fit = "
      f"{fits[n_best][1]*area_per_mmol:.1f} m^2/g")
print("finished without a failed check")
```

Running it gives:

```
model input: qm = 2.00 mmol/g, c = 100, layer limit = 6
model input: p0 = 100 kPa, T = 77 K, reading error = 0.5 %
nitrogen: M = 28.0 g/mol, rough liquid density = 0.81 g/cm^3
volume per molecule = 0.0574 nm^3
packing factor = 1.0911
area per molecule = 0.1624 nm^2
area covered by one mmol = 97.78 m^2
c = 100, x = 0.30, no layer limit: site fractions with 0,1,2,3 molecules = 0.0228, 0.6840, 0.2052, 0.0616
coverage q/qm for c = 100 at x = 0.30 and x = 0.80:
  n = 1: 0.9677  0.9877
  n = 2: 1.2000  1.4345
  n = 3: 1.3138  1.8430
  n = 6: 1.3917  2.8586
  no limit: 1.3960  4.9875
coverage at x = 1 for n = 6, c = 100: 3.4942
film thickness ratio, cap 300 to cap 150: 1.0000 at x = 0.9, 2.0714 at x = 1.1
q = qm at x = 0.0909; bare fraction there = 0.0909
readings: p (kPa), x, q (mmol/g), x/[q(1-x)] (g/mmol)
     5  0.05  1.769  0.02975
    10  0.10  2.042  0.05441
    15  0.15  2.224  0.07935
    20  0.20  2.392  0.10452
    25  0.25  2.580  0.12920
    30  0.30  2.770  0.15472
    40  0.40  3.236  0.20602
    60  0.60  4.411  0.34006
    80  0.80  5.703  0.70139
BET line, x = 0.05 to 0.30: slope = 0.49963 g/mmol
BET line: intercept = 0.00456 g/mmol
BET line: qm = 1.9834 mmol/g, c = 110.7
qm as gas at 273.15 K and 1 atm = 44.46 cm^3/g
BET area = 193.9 m^2/g
true model area = 195.6 m^2/g
area error = -0.83 %
error-free readings, same line: qm = 1.9943 mmol/g, c = 103.9
scatter over 4000 repeats: qm 0.45 %, c 7.5 %
RT = 0.6402 kJ/mol
E1-EL from fitted c, equal prefactors = 3.01 kJ/mol
shift of E1-EL for a prefactor ratio of 2 = 0.44 kJ/mol
one-point estimate at x = 0.30: qm = 1.9390 mmol/g, area = 189.6 m^2/g
line through all nine points: slope = 0.8169 g/mmol, intercept = -0.0587 g/mmol
line through all nine points: c = -12.9, area = 129.0 m^2/g
finite-layer fit to all points: n, rms error (%), qm (mmol/g), c
  5  3.23  2.0767  71.6
  6  0.33  1.9980  100.4
  7  2.62  1.9376  142.9
best layer limit among 3 to 10 = 6
area from best finite-layer fit = 195.4 m^2/g
finished without a failed check
```
